\section*{Closing a semiconducting nanotube's gap with a third of a flux quantum}

\section{A gap that disappears at 1.95 tesla}

Take a round carbon nanotube 29.99 nm in diameter, of the semiconducting (383,0) type, and calculate its bands in the simplest lattice model. Without a magnetic field the gap is 25.6 meV. In a field of 1.95 T along the axis it is zero, and at 2.93 T it has reopened to 12.8 meV. The Zeeman energy cannot be responsible: it is left out of this calculation, and at 1.95 T it would be only 0.23 meV.

The useful variable is the flux. The cross-section is 706.4 nm$^2$, so the flux at closure is $706.4\times1.951\approx1378$ T nm$^2$. The flux quantum is $h/e=4135.67$ T nm$^2$, three times as large. These notes show that closure at one third of $h/e$ holds for every semiconducting tube in the model, whatever its diameter or chirality.

\section{The model and the flux phase}

The tube is a rolled graphene sheet with one $\pi$ orbital per atom and one electron per orbital. Electrons hop between nearest neighbours with amplitude $-\gamma_0$, the same on all bonds. Each orbital can hold two electrons of opposite spin, but energies that depend on spin are omitted. So are curvature and electron--electron interaction, and the tube is infinitely long. The lattice vectors are
\begin{equation}
\mathbf a_1=a\left(\tfrac{\sqrt3}{2},\tfrac12\right),\qquad
\mathbf a_2=a\left(\tfrac{\sqrt3}{2},-\tfrac12\right),\qquad
\mathbf a_1\cdot\mathbf a_2=\tfrac12a^2 .
\end{equation}
Rolling identifies points that differ by $\mathbf C=n\mathbf a_1+m\mathbf a_2$, whose length is the circumference, $|\mathbf C|=\pi d$. The tube is called semiconducting if $n-m$ is not divisible by 3.

Let $e>0$, so that the electron has charge $-e$, and let $\Phi$ be the flux through the circle carrying the atoms. We write
\begin{equation}
\varphi=\frac{\Phi}{h/e}.
\end{equation}
The line integral of the vector potential once around the tube must equal $\Phi$. We choose it uniform along the circumference, with magnitude $\Phi/|\mathbf C|$. On the unrolled sheet it is then a constant vector,
\begin{equation}
\mathbf A=\Phi\,\frac{\mathbf C}{|\mathbf C|^2}.
\end{equation}
A constant vector has no curl, so no hexagon encloses flux. This is as it should be, since an axial field has no component normal to the tube's surface.

A hop of charge $-e$ from $\mathbf r+\boldsymbol\tau$ to $\mathbf r$ acquires the phase
\begin{equation}
-\frac e\hbar\int_{\mathbf r+\boldsymbol\tau}^{\mathbf r}\mathbf A\cdot d\mathbf l
=\frac e\hbar\,\mathbf A\cdot\boldsymbol\tau
=2\pi\varphi\,\frac{\mathbf C\cdot\boldsymbol\tau}{|\mathbf C|^2},
\end{equation}
where $e\Phi/\hbar=2\pi\varphi$ was used. A wave $e^{i\mathbf q\cdot\mathbf r}$ on the tube must return to itself after one turn, so $\mathbf q\cdot\mathbf C=2\pi j$ with integer $j$. The hop contributes $e^{i\mathbf q\cdot\boldsymbol\tau}$ times the flux phase. Both combine into $e^{i\mathbf k\cdot\boldsymbol\tau}$ with
\begin{equation}
\mathbf k=\mathbf q+2\pi\varphi\frac{\mathbf C}{|\mathbf C|^2},
\qquad
\boxed{\;\mathbf k\cdot\mathbf C=2\pi(j+\varphi)\;}
\label{eq:lines}
\end{equation}
The Hamiltonian is that of flat graphene at wavevector $\mathbf k$. The allowed $\mathbf k$ form parallel lines, and flux slides these lines sideways without changing their spacing. Physically, $\hbar\mathbf k=\hbar\mathbf q+e\mathbf A$ is the crystal momentum that fixes the energy and velocity in the bands: the integer $j$ stays fixed while the motion around the tube changes. This is the Aharonov--Bohm effect on a cylinder.

Adding one flux quantum replaces $j$ by $j+1$, which relabels the lines and leaves the set unchanged. The spectrum is therefore periodic in $\varphi$ with period 1.

\section{Where graphene has zero energy}

Put the A atom of each cell at the lattice point and the B atom at $(\mathbf a_1+\mathbf a_2)/3$ from it. The three bonds leaving A are
\begin{equation}
\boldsymbol\tau_1=\tfrac13(\mathbf a_1+\mathbf a_2),\qquad
\boldsymbol\tau_2=\boldsymbol\tau_1-\mathbf a_1,\qquad
\boldsymbol\tau_3=\boldsymbol\tau_1-\mathbf a_2 .
\end{equation}
With amplitudes $u_A,u_B$ on the two sublattices, the Schr\"odinger equation reads
\begin{align}
Eu_A&=-\gamma_0e^{i\mathbf k\cdot\boldsymbol\tau_1}f\,u_B,\qquad
Eu_B=-\gamma_0e^{-i\mathbf k\cdot\boldsymbol\tau_1}f^*u_A,\\
f&=1+e^{-i\mathbf k\cdot\mathbf a_1}+e^{-i\mathbf k\cdot\mathbf a_2}.
\label{eq:f}
\end{align}
Substituting one equation in the other gives $E^2=\gamma_0^2|f|^2$, so $E=\pm\gamma_0|f|$. Each cell has two atoms and so two electrons. Since every band state holds two electrons of opposite spin, they fill the negative band and leave the positive band empty. The gap is $2\gamma_0$ times the smallest $|f|$ on the allowed lines.

To find the zeros of $f$, write $\alpha=\mathbf k\cdot\mathbf a_1$ and $\beta'=\mathbf k\cdot\mathbf a_2$. Then $f=0$ means $e^{-i\beta'}=-(1+e^{-i\alpha})$. Equating squared moduli,
\begin{equation}
1=|1+e^{-i\alpha}|^2=2+2\cos\alpha
\quad\Longrightarrow\quad \cos\alpha=-\tfrac12 .
\end{equation}
For $\alpha=2\pi/3$ we have $e^{-i\alpha}=-\frac12-\frac{i\sqrt3}{2}$, hence $e^{-i\beta'}=-\frac12+\frac{i\sqrt3}{2}$ and $\beta'=-2\pi/3$. For $\alpha=-2\pi/3$ both signs reverse. Apart from reciprocal-lattice vectors there are thus two zeros, $\mathbf K$ and $\mathbf K'=-\mathbf K$, with
\begin{equation}
\mathbf K\cdot\mathbf a_1=\frac{2\pi}{3},\qquad
\mathbf K\cdot\mathbf a_2=-\frac{2\pi}{3}.
\end{equation}

\section{The closing condition}

A point equivalent to $\mathbf K$ has $\mathbf k\cdot\mathbf a_1=2\pi/3+2\pi p$ and $\mathbf k\cdot\mathbf a_2=-2\pi/3+2\pi s$, with integers $p,s$. Therefore
\begin{equation}
\mathbf k\cdot\mathbf C=2\pi\left[\frac{n-m}{3}+np+ms\right].
\end{equation}
Comparison with \eqref{eq:lines} shows that a line can pass through such a point only if $\varphi-(n-m)/3$ is an integer. Conversely, if it is an integer, choose $j=(n-m)/3-\varphi$; that line contains $\mathbf K$. The wavenumber along the tube is continuous, so the state at $\mathbf K$ is available. For $\mathbf K'$ the sign of $n-m$ reverses. Hence the gap vanishes if and only if
\begin{equation}
\varphi=\frac{n-m}{3}+\text{integer}\quad\text{or}\quad
\varphi=-\frac{n-m}{3}+\text{integer}.
\label{eq:theorem}
\end{equation}
The ``only if'' also requires that $|f|$ cannot approach zero without reaching it. Up to reciprocal-lattice vectors the allowed set is a finite number of closed lines, on which the continuous function $|f|$ attains its minimum.

For a semiconducting tube write $n-m=3p+\nu$ with $\nu=\pm1$. Both signs of $\nu$ give the same set, $\varphi=\pm\frac13+\text{integer}$. The smallest closing flux is
\begin{equation}
\boxed{\;|\Phi|=\frac13\,\frac he\;}
\end{equation}
and the next is $\frac23h/e$. No expansion in $a/d$ has been made, so within this lattice model, with the flux phase taken along arcs of the circle, the result also holds for narrow tubes. Straight bonds enclose slightly less flux than the arcs. Using them would raise the closing flux by 3.4\% in a (7,0) tube, but only by about one part in $10^5$ in the (383,0) tube. The result also rests on equal hoppings, which fix the zeros of $f$ at $\pm\mathbf K$.

If $n-m$ is divisible by 3, condition \eqref{eq:theorem} becomes $\varphi=\text{integer}$. Such a tube has no gap at zero flux, and flux opens one.

Both cases were tested by diagonalizing small tubes atom by atom, with the flux phase placed on a single seam instead of spread around the circumference. The tubes (7,0) and (6,2) have $\nu=1$, and (4,2) has $\nu=-1$. Their zero-flux gaps are 1.33, 1.31 and 1.88 eV; at $\varphi=\frac13$ and $\frac23$ all three gaps are below $10^{-6}$ eV. The metallic tube (4,1) does the opposite: its gap is zero without flux and 1.99 eV at $\varphi=\frac13$.

\section{How the gap depends on flux}

Near $\mathbf K$ set $\mathbf k=\mathbf K+\mathbf p$, with $X=\mathbf p\cdot\mathbf a_1$ and $Y=\mathbf p\cdot\mathbf a_2$ both small. The constant terms of $f$ cancel, and to first order
\begin{equation}
f\simeq-i\left(e^{-2\pi i/3}X+e^{2\pi i/3}Y\right).
\end{equation}
The squared modulus has the cross term $2XY\cos(4\pi/3)=-XY$, so
\begin{align}
|f|^2&\simeq X^2+Y^2-XY\nonumber\\
&=\frac{a^2}{2}(3p_x^2+p_y^2)-\frac{a^2}{4}(3p_x^2-p_y^2)
=\frac{3a^2}{4}(p_x^2+p_y^2).
\end{align}
Thus $E\simeq\pm\hbar v|\mathbf p|$ with $\hbar v=\frac{\sqrt3}{2}a\gamma_0$.

The distance of line $j$ from $\mathbf K$ is the component of $\mathbf k-\mathbf K$ along $\mathbf C$:
\begin{equation}
p_\perp=\frac{(\mathbf k-\mathbf K)\cdot\mathbf C}{|\mathbf C|}
=\frac{2\pi}{\pi d}\left[j+\varphi-\frac{n-m}{3}\right]
=\frac2d\left[j+\varphi-\frac{n-m}{3}\right].
\end{equation}
On that line $E=\pm\hbar v\sqrt{p_\perp^2+p_\parallel^2}$, whose edges lie at $p_\parallel=0$ and are $2\hbar v|p_\perp|$ apart. The bracket, minimized over $j$ and over both valleys, is the distance from $\varphi$ to the nearest closing flux. For a semiconducting tube and $0\le\varphi\le1$,
\begin{equation}
E_g=\frac{4\hbar v}{d}\min\left(\left|\varphi-\tfrac13\right|,\left|\varphi-\tfrac23\right|\right),
\qquad E_g(0)=\frac{4\hbar v}{3d}.
\label{eq:gap}
\end{equation}
At zero flux the valleys have equal gaps. Flux brings a line towards one valley, which closes at $\frac13$. In the other valley the nearest line at first moves away and the gap grows. From $\varphi=\frac16$ on, the next line is nearer and the gap shrinks again: at $\frac13$ it is back at its zero-flux value, and at $\frac23$ it closes. Halfway, at $\varphi=\frac12$, the two gaps are equal and half the zero-flux value.

Dividing $h/(3e)$ by the area $\pi d^2/4$ gives the closing field
\begin{equation}
B_c=\frac{4h}{3\pi e\,d^2}.
\label{eq:Bc}
\end{equation}
The gap falls as $1/d$ but the closing field as $1/d^2$.

\section{A wide tube in numbers}

Take $\gamma_0=2.7$ eV and $a=0.246$ nm, rough values for graphene. Then
\begin{align}
\hbar v&=0.8660\times0.246\times2.7=0.5752\ \text{eV nm},\nonumber\\
d&=383\times0.246/\pi=29.99\ \text{nm},\nonumber\\
E_g(0)&=\frac{4\times0.5752}{3\times29.99}=0.0256\ \text{eV},\nonumber\\
B_c&=\frac{4\times4135.67}{3\pi\times29.99^2}=1.95\ \text{T}.
\end{align}

The linear law gives 25.573 meV at zero flux and the full lattice 25.593 meV. The difference can be derived. For a zigzag tube $\mathbf C=n\mathbf a_1$, so $\mathbf k\cdot\mathbf a_1=2\beta$ with $\beta=\pi(j+\varphi)/n$. Since $\mathbf a_2$ has half the circumferential component of $\mathbf a_1$, $\mathbf k\cdot\mathbf a_2=\beta+\eta$, where $\eta$ contains the axial wavenumber. Equation \eqref{eq:f} becomes
\begin{equation}
f=e^{-i\beta}\left(2\cos\beta+e^{-i\eta}\right),\qquad
\min_\eta|f|=\bigl|1-2|\cos\beta|\bigr| .
\label{eq:zigzag}
\end{equation}
With $\beta=\pi/3+x$, $2\cos\beta\simeq1-\sqrt3x-x^2/2$. The gap is $2\gamma_0|\sqrt3x+x^2/2|$, which differs from the linear value by the relative amount $x/(2\sqrt3)$. Here $383=3\times127+2$, so the nearest line at zero flux is $j=128$, with $x=\pi/(3n)$. The correction is $+8\times10^{-4}$, as the two gaps show. At closure $x=0$ and the correction disappears.

\section{Zeeman splitting}

With $g=2$, the spins separate by $2\mu_BB$, where $\mu_B=e\hbar/(2m_e)$. In terms of flux, $B=4\varphi h/(\pi ed^2)$ and
\begin{equation}
2\mu_BB=\frac{e\hbar}{m_e}\,\frac{4\varphi h}{\pi ed^2}
=\frac{8\hbar^2\varphi}{m_ed^2}.
\end{equation}
Each spin's bands move rigidly, so the gap within one spin species still closes at $\frac13$. The conduction band of one spin, however, meets the valence band of the other when $E_g=2\mu_BB$. Below $\frac13$ this means
\begin{equation}
\frac{4\hbar v}{d}\left(\frac13-\varphi\right)=\frac{8\hbar^2\varphi}{m_ed^2}
\;\Longrightarrow\;
\varphi=\frac{1}{3(1+r)},\qquad r=\frac{2\hbar}{m_evd}.
\end{equation}
The ratio $r$ equals the Zeeman splitting at $B_c$ divided by $E_g(0)$. For the wide tube $r=0.226/25.57=0.0088$, and the bands meet at $\varphi=0.3304$, about 0.9\% below $\frac13$. Solving the same condition with the lattice gap gives 0.3304 too.

\section{Curvature}

On a cylinder neighbouring orbitals are not parallel. In a zigzag tube one bond per atom is axial, and the other two span $a/2$ of circumference, an angle $(a/2)/(d/2)=\pi/n$. An estimate that keeps only this misalignment multiplies their hopping by $c=\cos(\pi/n)$. In \eqref{eq:zigzag} $2\cos\beta$ becomes $2c\cos\beta$, and the zero moves to $\cos\beta=1/(2c)$. For large $n$, $c\simeq1-\pi^2/(2n^2)$, so
\begin{equation}
\sqrt3x+\frac{\pi^2}{2n^2}\simeq0,\qquad
\frac{nx}{\pi}\simeq-\frac{\pi}{2\sqrt3\,n}.
\end{equation}
The closing flux moves by 0.0024 for $n=383$. The remainder of $n$ on division by 3 sets the direction: for remainder 2 closure moves up, to 0.3357, and for remainder 1 it moves down. At $\varphi=\frac13$ itself a gap $2\gamma_0(1-c)=0.18$ meV remains. In this estimate curvature displaces the closure without preventing it. The estimate is too large, however. Tilted orbitals also overlap partly head-on, which adds a $\sigma$ contribution to the hopping of the same order, $1/n^2$, and $\sigma$ and $\pi$ orbitals mix. Slater--Koster models with one $s$ and three $p$ orbitals per atom include both effects. With fixed bond parameters they leave a smaller gap at $\varphi=\frac13$ and displace the closure in the same direction, but less. Changes of bond length are not considered here.

\section{Temperature, length and interactions}

At 4.2 K the thermal energy is 0.36 meV. With the Fermi level held at midgap, the zero-flux activation energy $E_g/2$ is 35 times larger, so thermal carriers are suppressed mainly by the Boltzmann factor $e^{-35}$. At 300 K the same ratio is 0.49: the gap is then thermally smeared, and its closure makes no comparable contrast.

In a channel of length $L$, electrons also tunnel. At midgap $E=0$ requires $p_\parallel=\pm i|p_\perp|$. The amplitude decays as $e^{-|p_\perp|L}$ and the probability as
\begin{equation}
e^{-2|p_\perp|L}=e^{-E_gL/\hbar v}.
\end{equation}
For $L=1000$ nm and zero flux the exponent is $4L/(3d)=44.5$; a lattice Green function gives 44.6. The exponent falls to 1 when $E_g=\hbar v/L=0.58$ meV, which by \eqref{eq:gap} is at a distance $d/(4L)=0.0075$ from the closing flux. The exponential form holds only for large exponents. With gapless leads matched to the channel the probability is $1/\cosh^2(|p_\perp|L)$, which is 0.79 at this distance and 0.42 at twice this distance. In this range the channel is too short for the gap to block current.

If the ends of the channel reflect electrons, standing waves replace the continuous axial wavenumber. Their wavenumbers differ by $\pi/L$, so at closure, where $E=\pm\hbar vp_\parallel$, the level spacing is $\pi\hbar v/L=1.8$ meV. A closed segment therefore shows discrete levels where the infinite tube has no gap. Depending on their shape, the ends can also bind states near $E=0$, which do not belong to this sequence. Open contacts broaden them.

The neglected Coulomb energy can exceed the gap itself. Two electrons a distance $d$ apart repel with $e^2/(4\pi\varepsilon_0d)=48$ meV if unscreened, nearly twice the zero-flux gap. Both energies scale as $1/d$, so a wider tube does not reduce their ratio. Screening reduces the repulsion, but interactions may still change the gap and leave a residual one at $\frac13$. The result \eqref{eq:theorem} concerns one-electron bands and does not decide that question.

\section{Wide shells and transistor channels}

The wide tube has the size of the outer shell of a large multiwall nanotube, and its closing field is within reach of ordinary laboratory magnets. An empty single-wall tube this wide would lower its energy by flattening, because its walls attract each other, and would then enclose much less flux. Inner shells keep the outer one round, but they also screen it and may carry current. Electrons can also hop between shells. This is left out here, and depending on how the neighbouring lattices match, it can shift levels by an amount comparable with the gap. Without such hopping, a semiconducting inner shell closes at a higher field because its area is smaller. Within the estimates above, Zeeman splitting and curvature each move the relevant flux by less than 1\%. An error of 1\% in the diameter moves the predicted field by 2\%. Strain can matter far more. It makes the hoppings unequal and so displaces the zeros of $f$. For axial strain the effect on the closing flux is large in zigzag tubes such as this one and small in tubes with $n$ close to $m$. For a given strain this displacement is the same in a wider tube, while the spacing $2/d$ of the allowed lines shrinks. Suppose the hopping falls with bond length $r$ as $e^{-3.37(r/r_0-1)}$, where $r_0$ is the unstrained length, the circumference contracts by 0.2 times the axial strain, and all atoms follow this strain uniformly. Stretching the (383,0) tube by 0.1\% along its axis then moves closure to $\varphi=0.12$, or 0.70 T, and compressing it by 0.1\% moves closure to 0.45, or 2.65 T. These numbers depend on the assumptions. If the two sublattices relax against each other, as in a model of bond and angle springs with the same contraction ratio, the closures lie at 0.19 and 0.48, or 1.1 and 2.8 T. A hopping that falls as $1/r^2$, without relaxation, gives 0.21 and 0.46. In each case the value 1.95 T for the (383,0) tube holds only without strain. The interaction correction is not bounded here. For a tilted field the flux comes from the axial component; the transverse component lies outside this model.

Transistor channels usually use much narrower tubes, roughly 1 to 2 nm across. The (19,0) tube has $d=1.488$ nm and a lattice gap of 0.507 eV, against 0.516 eV from the linear law. Equation \eqref{eq:Bc} gives a closing field of 793 T, out of reach for device use. The Zeeman splitting there would be 92 meV, so $r=91.8/516=0.18$ and opposite-spin bands would meet at $\varphi=0.283$. These values omit curvature. The misalignment estimate would move closure to $\varphi=0.285$, or about 680 T, but it exaggerates the effect: the four-orbital models mentioned above place the closure between this value and $\frac13$. Curvature thus shifts the closure noticeably, though less than Zeeman splitting does. Neglecting spin and curvature is thus a good approximation for the wide tube and a poor one for the narrow tube near closure.

At 10 T the narrow tube encloses only $0.0042\,h/e$. Its orbital gap falls by 6.3 meV, about 1.2\% of the gap and a quarter of the thermal energy at 300 K. The Zeeman splitting adds 1.2 meV. With the Fermi level at midgap, the orbital change alone raises the Boltzmann factor at 300 K by about 13\% in the valley whose gap shrinks. In the other valley the gap grows by about the same amount and the factor falls by about 11\%, so the total number of thermal carriers changes by only about 1\%. In this model, a transistor with such a channel at room temperature is therefore only modestly affected by a 10 T axial field. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Gaps of small tubes from real-space matrices (eV):
 (7,0) flux 0, 0.2, 1/3, 1/2, 2/3: 1.3337, 0.5497, 0.0000, 0.7141, 0.0000
 (4,2) flux 0, 0.2, 1/3, 1/2, 2/3: 1.8751, 0.7476, 0.0000, 0.9078, 0.0000
 (6,2) flux 0, 0.2, 1/3, 1/2, 2/3: 1.3075, 0.5359, 0.0000, 0.6886, 0.0000
 (4,1) flux 0, 0.2, 1/3, 1/2, 2/3: 0.0000, 1.2338, 1.9923, 2.8541, 1.9923
Hopping gamma0 (rough): 2.70 eV
Lattice constant a: 0.246 nm
hbar v: 0.5752 eV nm
Band velocity v: 8.739e+05 m/s
Flux quantum h/e: 4135.67 T nm^2
Large tube (383,0), remainder of n/3: 2
Diameter: 29.99 nm
Cross-section: 706.4 nm^2
 flux 0: field 0.000 T, lattice gap 25.593 meV, linear law 25.573 meV
 flux 1/6: field 0.976 T, lattice gap 12.792 meV, linear law 12.787 meV
 flux 1/3: field 1.951 T, lattice gap 0.000 meV, linear law 0.000 meV
 flux 1/2: field 2.927 T, lattice gap 12.782 meV, linear law 12.787 meV
 flux 2/3: field 3.903 T, lattice gap 0.000 meV, linear law 0.000 meV
 flux 1: field 5.854 T, lattice gap 25.593 meV, linear law 25.573 meV
Closing field, large tube: 1.951 T
Zeeman splitting there (g=2): 0.226 meV
Flux where opposite-spin bands meet: 0.3304 h/e
Same flux by root finding on lattice: 0.3304 h/e
Curvature gap left at flux 1/3 (estimate): 0.182 meV
Closing flux with that curvature: 0.3357 h/e
Relative flux between bonds and arcs: 1.1e-05
Thermal energy at 4.2 K: 0.362 meV; zero-flux half-gap / kT: 35.33
Thermal energy at 300.0 K: 25.852 meV; zero-flux half-gap / kT: 0.49
Channel length: 1000 nm
Level spacing pi hbar v / L: 1.81 meV
Midgap tunnelling exponent, linear law: 44.46
Same exponent, lattice Green function: 44.60
Relative lattice correction, formula: 0.00316
Unscreened Coulomb energy at distance d: 48.0 meV
Transistor tube (19,0) diameter: 1.488 nm
 zero-flux gap, lattice: 0.507 eV
 zero-flux gap, linear law: 0.516 eV
 closing field: 793 T
 Zeeman splitting at closing field: 91.8 meV
 flux where opposite-spin bands meet: 0.283 h/e
 flux at 10 T: 0.00420 h/e
 orbital gap reduction at 10 T, lattice: 6.29 meV
\end{verbatim}
